Breit-Rabi levels of a donor with arbitrary nuclear spin

1. Premises and conventions

A neutral donor binds one electron of spin S = 1/2 in a nondegenerate orbital ground state. Its nucleus has spin I ≥ 1/2. The orbital state is held fixed, so that the Hamiltonian acts on the 2(2I + 1) spin states alone. The electron g-factor and the hyperfine coupling are isotropic, and a static field B ≥ 0 points along z:

H = gₑ μ_B B S_z − gₙ μ_N B I_z + A S·I.

No other spin interaction is included. The operators S and I are dimensionless, so A is an energy and A/h a frequency. The Bohr magneton μ_B and the nuclear magneton μ_N are positive. With gₑ > 0 the electron moment is antiparallel to its spin; with gₙ > 0 the nuclear moment is parallel to its spin. This fixes the opposite signs of the two Zeeman terms. The coupling A is taken positive.

The product states are |↑, m_I⟩ and |↓, m_I⟩, where the arrow gives S_z = +1/2 or −1/2 and m_I is the eigenvalue of I_z. The combined Zeeman energy

D = (gₑ μ_B + gₙ μ_N) B

will appear in the result.

2. The conserved projection

The Zeeman terms commute with S_z and with I_z. For the hyperfine term, the commutators [S_z, S_x] = iS_y and [S_z, S_y] = −iS_x give

[S_z, S·I] = i(S_y I_x − S_x I_y).

The same relations for I give

[I_z, S·I] = i(S_x I_y − S_y I_x).

The two right-hand sides cancel in the sum. Hence S_z + I_z commutes with H, and its eigenvalue m labels the energy levels. The values of m run from −(I + 1/2) to I + 1/2 in unit steps.

A state with projection m is either |↑, m − 1/2⟩ or |↓, m + 1/2⟩. Both exist when |m| ≤ I − 1/2. For m = I + 1/2 the second would need m_I = I + 1, and for m = −(I + 1/2) the first would need m_I = −(I + 1). Each of these two stretched values of m therefore has one state. The Hamiltonian splits into 2I blocks of size 2 × 2 and two blocks of size 1 × 1, which account for 4I + 2 = 2(2I + 1) states.

3. Matrix elements of a 2 × 2 block

With S± = S_x ± iS_y and I± = I_x ± iI_y, the scalar product is

S·I = S_z I_z + (S₊I₋ + S₋I₊)/2.

The term S_z I_z and the Zeeman terms are diagonal in the product states. For |m| ≤ I − 1/2 the diagonal elements are

H↑↑ = gₑ μ_B B/2 − gₙ μ_N B (m − 1/2) + A(m − 1/2)/2,

H↓↓ = −gₑ μ_B B/2 − gₙ μ_N B (m + 1/2) − A(m + 1/2)/2.

The ladder terms connect the two states. From I₋|m_I⟩ = √[I(I + 1) − m_I(m_I − 1)] |m_I − 1⟩ with m_I = m + 1/2, and from S₊|↓⟩ = |↑⟩,

H↑↓ = (A/2) √[I(I + 1) − (m + 1/2)(m − 1/2)].

The radicand equals I² + I + 1/4 − m² = (I + 1/2)² − m². Thus

H↑↓ = H↓↑ = (A/2) √[(I + 1/2)² − m²].

4. Eigenvalues

Half the sum of the diagonal elements is

(H↑↑ + H↓↓)/2 = −gₙ μ_N B m + [A(m − 1/2) − A(m + 1/2)]/4 = −A/4 − gₙ μ_N B m.

Their difference is

H↑↑ − H↓↓ = gₑ μ_B B + gₙ μ_N B + Am = D + Am.

Define

δₘ = D + Am,
κₘ = A √[(I + 1/2)² − m²],
Rₘ = √(δₘ² + κₘ²).

The block is then the number −A/4 − gₙ μ_N B m times the unit matrix, plus the matrix

M = (1/2) [[δₘ, κₘ], [κₘ, −δₘ]].

Direct multiplication gives M² = (Rₘ²/4) times the unit matrix, so each eigenvalue of M is +Rₘ/2 or −Rₘ/2. The trace of M vanishes and Rₘ ≥ κₘ > 0, so both signs occur once. The levels for |m| ≤ I − 1/2 are therefore

E±(m) = −A/4 − gₙ μ_N B m ± (1/2) √{(D + Am)² + A²[(I + 1/2)² − m²]}.

The terms in A²m² cancel under the root, which leaves the equivalent form

Rₘ² = D² + 2ADm + A²(I + 1/2)².

5. The stretched states

For m = I + 1/2 the single state is |↑, I⟩. The ladder terms annihilate it, and its energy is the diagonal element

E(I + 1/2) = gₑ μ_B B/2 − gₙ μ_N B I + AI/2.

For m = −(I + 1/2) the single state is |↓, −I⟩, with energy

E(−I − 1/2) = −gₑ μ_B B/2 + gₙ μ_N B I + AI/2.

Both are linear in B. They can be written in the form of section 4 if the sign of the root is chosen correctly. At m = I + 1/2 the coupling κₘ vanishes and the root is D + A(I + 1/2); the upper sign reproduces the energy of |↑, I⟩. At m = −(I + 1/2) the root is |D − A(I + 1/2)|, whereas the energy of |↓, −I⟩ requires the term −[D − A(I + 1/2)]/2. Hence the upper sign applies for D < A(I + 1/2) and the lower sign for D > A(I + 1/2). At equality the root is zero and the two signs agree. The opposite sign in either case corresponds to no state.

6. Eigenstates and field slopes

For |m| ≤ I − 1/2 define an angle θₘ between 0 and π by

cos θₘ = δₘ/Rₘ, sin θₘ = κₘ/Rₘ.

The normalised eigenstates are

|+, m⟩ = cos(θₘ/2) |↑, m − 1/2⟩ + sin(θₘ/2) |↓, m + 1/2⟩,

|−, m⟩ = −sin(θₘ/2) |↑, m − 1/2⟩ + cos(θₘ/2) |↓, m + 1/2⟩.

To verify the first, apply M. The upper component becomes

(Rₘ/2)[cos θₘ cos(θₘ/2) + sin θₘ sin(θₘ/2)] = (Rₘ/2) cos(θₘ/2),

and the lower one becomes

(Rₘ/2)[sin θₘ cos(θₘ/2) − cos θₘ sin(θₘ/2)] = (Rₘ/2) sin(θₘ/2).

The second state is orthogonal to the first within the same block, so it belongs to −Rₘ/2.

The electron-spin expectation values follow from the squared amplitudes: ⟨S_z⟩ = ±(1/2) cos θₘ. Since m is conserved, ⟨I_z⟩ = m − ⟨S_z⟩. The Hellmann-Feynman theorem, applied to a normalised eigenstate of H, gives

dE±/dB = gₑ μ_B ⟨S_z⟩ − gₙ μ_N ⟨I_z⟩
= −gₙ μ_N m ± (1/2)(gₑ μ_B + gₙ μ_N) cos θₘ.

Differentiating the level formula gives the same slope, because dRₘ/dB = (δₘ/Rₘ) dD/dB.

The separation of the two levels in a block is E₊(m) − E₋(m) = Rₘ. As κₘ does not depend on B, this separation is smallest where δₘ is closest to zero. For −(I − 1/2) ≤ m ≤ 0 the condition δₘ = 0 is met at D = −Am. There the separation is κₘ, and both product states have weight 1/2 in each eigenstate.

7. Two limits

At B = 0, D vanishes and Rₘ = A(I + 1/2) for every two-state block. The energies are

E₊ = AI/2, E₋ = −A(I + 1)/2.

The two stretched states also have energy AI/2. The upper level is thus (2I + 2)-fold degenerate and the lower one 2I-fold. These are the multiplicities 2F + 1 of total spin F = I + 1/2 and F = I − 1/2. The energies agree with S·I = [F(F + 1) − I(I + 1) − 3/4]/2, which follows from squaring F = S + I.

For fixed B > 0 and A → 0, expansion of the root to second order in A gives

Rₘ = D + Am + A²[(I + 1/2)² − m²]/(2D) + O(A³).

Inserted in the upper level, this yields

E₊(m) = gₑ μ_B B/2 − gₙ μ_N B(m − 1/2) + A(m − 1/2)/2 + A²[(I + 1/2)² − m²]/(4D) + O(A³).

The first three terms are H↑↑. The fourth is the squared coupling |H↑↓|² divided by the unperturbed separation D, as second-order perturbation theory requires. The lower level has H↓↓ in place of H↑↑ and the opposite sign of the fourth term.

8. Numerical illustration: bismuth-209 in silicon

The given donor data are I = 9/2 and A/h = 1475 MHz, and the field is B = 0.1 T. The g-factors are assumed to be gₑ = 2 and gₙ = 0.9; the energies below are those of the model with these values.

The Zeeman parameter is

D/h = (gₑ μ_B + gₙ μ_N)B/h = 2.800 GHz,

and the zero-field separation is

A(I + 1/2)/h = 7.375 GHz.

Since D < A(I + 1/2), the stretched state with m = −5 takes the upper sign. The upper branch therefore contains eleven levels, m = −5 to 5, and the lower branch nine, m = −4 to 4. Substitution in the level formula gives, in GHz:

m = 5: E₊/h = 4.715
m = 4: E₊/h = 4.509; E₋/h = -5.252
m = 3: E₊/h = 4.293; E₋/h = -5.035
m = 2: E₊/h = 4.067; E₋/h = -4.807
m = 1: E₊/h = 3.828; E₋/h = -4.567
m = 0: E₊/h = 3.576; E₋/h = -4.313
m = −1: E₊/h = 3.305; E₋/h = -4.041
m = −2: E₊/h = 3.013; E₋/h = -3.748
m = −3: E₊/h = 2.693; E₋/h = -3.427
m = −4: E₊/h = 2.335; E₋/h = -3.067
m = −5: E₊/h = 1.922

These twenty energies coincide with the eigenvalues of the full 20 × 20 Hamiltonian matrix. The highest level is the stretched state |↑, 9/2⟩ and the lowest is |−, 4⟩. Their separation corresponds to the frequency

[E₊(5) − E₋(4)]/h = 9.967 GHz.